# Film thickness in a two-layer gate stack of fixed equivalent oxide thickness: test program

```python
# Result under test: the thickest film of permittivity k on an SiO2 interlayer
# of thickness t_i, for equivalent oxide thickness (EOT) at most T, is
#     t_max = (k / 3.9) * (T - t_i),   t_i < T.
# EOT is the thickness of pure SiO2 having the same capacitance per area.
# Lengths are in nm, energies in eV, potentials in V unless a name says otherwise.
# Rough estimates of breakdown, inversion-layer thickness and tunnelling follow.
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

K_OX, K_FILM, K_SI = 3.9, 20.0, 11.7
TARGET, T_INTER, GROWTH = 0.8, 0.5, 0.1
V_INS = 0.7
HB2_M = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2


# ---------- layered Poisson equation ----------
def poisson_stack(thicknesses, permittivities, cells=30):
    """Capacitance (F/m^2) from field energy, and cell fields (V/nm) at 1 V."""
    width = np.repeat(np.array(thicknesses) / cells, cells)
    perm = np.repeat(permittivities, cells)
    link = perm / width
    banded = np.zeros((2, len(link) - 1))
    banded[1] = link[:-1] + link[1:]
    banded[0, 1:] = -link[1:-1]
    source = np.zeros(len(link) - 1)
    source[-1] = link[-1]
    potential = np.r_[0.0, solveh_banded(banded, source), 1.0]
    drop = np.diff(potential)
    capacitance = const.epsilon_0 * 1e9 * np.sum(link * drop**2)
    return capacitance, drop / width


def numerical_eot(t_inter, t_film, k_inter=K_OX, k_film=K_FILM):
    cap = poisson_stack([t_inter, t_film], [k_inter, k_film])[0]
    return K_OX * const.epsilon_0 / cap * 1e9


def numerical_limit(t_inter, k_inter=K_OX, k_film=K_FILM):
    return brentq(lambda t: numerical_eot(t_inter, t, k_inter, k_film) - TARGET,
                  0.01, 10.0, xtol=1e-12)


film = K_FILM / K_OX * (TARGET - T_INTER)
film_grown = K_FILM / K_OX * (TARGET - T_INTER - GROWTH)
change = -K_FILM / K_OX * GROWTH
assert abs(numerical_limit(T_INTER) - film) < 1e-8
assert abs(numerical_limit(T_INTER + GROWTH) - film_grown) < 1e-8
assert abs(numerical_limit(T_INTER + GROWTH) - numerical_limit(T_INTER)
           - change) < 1e-8
assert numerical_eot(T_INTER, film - 0.01) < TARGET
assert numerical_eot(T_INTER, film + 0.01) > TARGET
assert numerical_eot(TARGET, 0.01) > TARGET

cap_before, unit_fields = poisson_stack([T_INTER, film], [K_OX, K_FILM])
cap_after = poisson_stack([T_INTER + GROWTH, film], [K_OX, K_FILM])[0]
eot_unchanged_film = numerical_eot(T_INTER + GROWTH, film)
cap_loss = 1 - cap_after / cap_before
assert abs(eot_unchanged_film - TARGET - GROWTH) < 1e-8
assert abs(cap_loss - GROWTH / (TARGET + GROWTH)) < 1e-8

field_inter = V_INS / TARGET
field_film = field_inter * K_OX / K_FILM
assert np.allclose(V_INS * unit_fields[:30], field_inter, rtol=1e-8)
assert np.allclose(V_INS * unit_fields[30:], field_film, rtol=1e-8)

film_k18 = numerical_limit(T_INTER, k_film=18.0)
film_k22 = numerical_limit(T_INTER, k_film=22.0)
film_inter5 = numerical_limit(T_INTER, k_inter=5.0)
BREAK_INTER, BREAK_FILM = 15.0, 5.0    # rough typical fields, MV/cm


# ---------- quantum inversion layer in (100) silicon ----------
TEMP = 300.0
KT = const.k * TEMP / const.e
VALLEYS = [(0.916, 0.19, 2), (0.19, np.sqrt(0.19 * 0.916), 4)]
N_DEP = 0.05                           # nm^-2, rough depletion charge
SHEET_FIELD = const.e / (K_SI * const.epsilon_0) * 1e9   # V nm
n_total = K_OX * const.epsilon_0 * field_inter * 1e9 / const.e * 1e-18
n_inv = n_total - N_DEP


def bound_levels(potential, step, mass, count=12):
    hop = HB2_M / (2 * mass * step**2)
    return eigh_tridiagonal(2 * hop + potential,
                            -hop * np.ones(len(potential) - 1),
                            select='i', select_range=(0, count - 1))


def inversion_layer(density, points=400, box=20.0):
    """Fermi level, lowest level and mean depth; zero is the surface band edge."""
    step = box / (points + 1)
    z = step * np.arange(1, points + 1)
    kernel = np.minimum.outer(z, z)
    hartree = np.zeros(points)
    for _ in range(600):
        ladders = []
        for mass_z, mass_dos, degeneracy in VALLEYS:
            energy, wave = bound_levels(SHEET_FIELD * N_DEP * z + hartree,
                                        step, mass_z)
            dos = degeneracy * mass_dos / (np.pi * HB2_M)
            ladders.append((energy, wave, dos))

        def filling(mu):
            return sum(np.sum(d * KT * np.logaddexp(0, (mu - e) / KT))
                       for e, w, d in ladders)

        fermi = brentq(lambda mu: filling(mu) - density, -1.0, 4.0, xtol=1e-13)
        charge = sum((w**2) @ (d * KT * np.logaddexp(0, (fermi - e) / KT))
                     for e, w, d in ladders)
        new = SHEET_FIELD * kernel @ charge
        error = np.max(np.abs(new - hartree))
        if error < 1e-8:
            break
        hartree += 0.2 * (new - hartree)
    assert error < 1e-8, "Schroedinger-Poisson loop did not converge"
    return fermi, ladders[0][0][0], charge @ z / density


def added_silicon_thickness(points=400, box=20.0):
    delta = 0.01 * n_inv
    upper = inversion_layer(n_inv + delta, points, box)[0]
    lower = inversion_layer(n_inv - delta, points, box)[0]
    return (upper - lower) / (2 * delta * SHEET_FIELD)


# Level solver against the analytic levels of a linear potential.
test_step = 20.0 / 401
test_z = test_step * np.arange(1, 401)
test_slope = 0.2
for test_mass in (0.916, 0.19):
    numeric = bound_levels(test_slope * test_z, test_step, test_mass, 3)[0]
    scale = (HB2_M * test_slope**2 / (2 * test_mass))**(1 / 3)
    assert np.allclose(numeric, -ai_zeros(3)[0] * scale, rtol=5e-3)

fermi_level, subband, mean_depth = inversion_layer(n_inv)
si_thickness = added_silicon_thickness()
mesh_shift = added_silicon_thickness(points=801) - si_thickness
box_shift = added_silicon_thickness(points=500, box=25.0) - si_thickness
assert abs(mesh_shift) < 0.02 and abs(box_shift) < 0.02
added_eot = si_thickness * K_OX / K_SI
total_thickness = TARGET + added_eot


# ---------- tunnelling from the lowest subband ----------
OXIDE = (0.5, 3.1, K_OX)               # rough mass, barrier (eV), permittivity
FILM = (0.17, 1.5, K_FILM)


def tunnelling(layers, slices=300):
    """Exponent by quadrature and closed form; transfer-matrix transmission."""
    displacement = V_INS / sum(t / mat[2] for t, mat in layers)
    dropped, closed = 0.0, 0.0
    pieces = []
    for thickness, (mass, barrier, perm) in layers:
        slope = displacement / perm
        width = thickness / slices
        height = (barrier - subband - dropped
                  - slope * width * (np.arange(slices) + 0.5))
        assert np.all(height > 0)
        decay = np.sqrt(2 * mass * height / HB2_M)
        pieces += [(width, mass, q) for q in decay]
        start = barrier - subband - dropped
        end = start - slope * thickness
        closed += (4 / 3 * np.sqrt(2 * mass / HB2_M)
                   * (start**1.5 - end**1.5) / slope)
        dropped += slope * thickness
    exponent = 2 * sum(w * q for w, m, q in pieces)
    mass_in, mass_out, kinetic_out = 0.916, 1.0, 5.0
    k_in = np.sqrt(2 * mass_in * subband / HB2_M)
    k_out = np.sqrt(2 * mass_out * kinetic_out / HB2_M)
    psi, flux = 1.0 + 0j, 1j * k_out / mass_out
    for width, mass, q in reversed(pieces):
        ch, sh = np.cosh(q * width), np.sinh(q * width)
        psi, flux = (ch * psi - mass / q * sh * flux,
                     -q / mass * sh * psi + ch * flux)
    incident = (psi + flux * mass_in / (1j * k_in)) / 2
    transmission = (k_out / mass_out) / (k_in / mass_in) / abs(incident)**2
    return exponent, closed, transmission


pure = tunnelling([(TARGET, OXIDE)])
stack = tunnelling([(T_INTER, OXIDE), (film, FILM)])
grown = tunnelling([(T_INTER + GROWTH, OXIDE), (film_grown, FILM)])
for case in (pure, stack, grown):
    assert abs(case[0] - case[1]) < 1e-4
    assert 0 < case[2] < 1
wkb_gain = np.exp(stack[0] - pure[0])
matrix_gain = pure[2] / stack[2]
wkb_penalty = np.exp(stack[0] - grown[0])
matrix_penalty = grown[2] / stack[2]
# The exponent omits interface prefactors, hence agreement within a factor 2.
assert 0.5 < matrix_gain / wkb_gain < 2
assert 0.5 < matrix_penalty / wkb_penalty < 2
assert matrix_gain > 1 and matrix_penalty > 1


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Target EOT", TARGET, "nm", 1)
show("Initial interlayer", T_INTER, "nm", 1)
show("Interlayer growth", GROWTH, "nm", 1)
show("SiO2 permittivity", K_OX, "", 1)
show("Film permittivity", K_FILM, "", 1)
show("EOT left for film", TARGET - T_INTER, "nm", 1)
show("Film nm per nm of EOT", K_FILM / K_OX)
show("Thickest film", film, "nm")
show("Thickest film, Poisson root", numerical_limit(T_INTER), "nm")
show("Thickest film after growth", film_grown, "nm")
show("Change of allowed film", change, "nm")
show("EOT after growth, film unchanged", eot_unchanged_film, "nm")
show("Insulator capacitance before", cap_before * 100, "uF/cm2")
show("Insulator capacitance after", cap_after * 100, "uF/cm2")
show("Capacitance loss, film unchanged", cap_loss * 100, "%", 1)
show("Allowed film if k=18", film_k18, "nm")
show("Allowed film if k=22", film_k22, "nm")
show("Allowed film if interlayer k=5", film_inter5, "nm")
show("Insulator voltage", V_INS, "V", 1)
show("Interlayer field", field_inter * 10, "MV/cm", 2)
show("Film field", field_film * 10, "MV/cm", 2)
show("Rough interlayer breakdown", BREAK_INTER, "MV/cm", 0)
show("Rough film breakdown", BREAK_FILM, "MV/cm", 0)
show("Temperature", TEMP, "K", 0)
show("Depletion density, rough", N_DEP * 100, "1e12/cm2", 1)
show("Inversion density", n_inv * 100, "1e12/cm2", 1)
show("Lowest subband above surface edge", subband, "eV")
show("Fermi level above surface edge", fermi_level, "eV")
show("Mean electron depth", mean_depth, "nm", 2)
show("Added silicon thickness", si_thickness, "nm", 2)
show("Its mesh shift", mesh_shift, "nm", 5)
show("Its box shift", box_shift, "nm", 5)
show("Added oxide equivalent", added_eot, "nm", 2)
show("Total capacitance thickness", total_thickness, "nm", 2)
show("SiO2 tunnel mass, rough", OXIDE[0], "m_e", 2)
show("SiO2 barrier, rough", OXIDE[1], "eV", 1)
show("Film tunnel mass, rough", FILM[0], "m_e", 2)
show("Film barrier, rough", FILM[1], "eV", 1)
show("Tunnel exponent, 0.8 nm SiO2", pure[0], "", 2)
show("Tunnel exponent, stack", stack[0], "", 2)
show("Tunnel exponent, redesigned stack", grown[0], "", 2)
show("SiO2/stack transmission, exponent", wkb_gain, "", 1)
show("SiO2/stack transmission, matrix", matrix_gain, "", 1)
show("Redesigned/original, exponent", wkb_penalty, "", 2)
show("Redesigned/original, matrix", matrix_penalty, "", 2)
print("done: every assertion held")
```

Printed output:

```
Target EOT: 0.8 nm
Initial interlayer: 0.5 nm
Interlayer growth: 0.1 nm
SiO2 permittivity: 3.9
Film permittivity: 20.0
EOT left for film: 0.3 nm
Film nm per nm of EOT: 5.128
Thickest film: 1.538 nm
Thickest film, Poisson root: 1.538 nm
Thickest film after growth: 1.026 nm
Change of allowed film: -0.513 nm
EOT after growth, film unchanged: 0.900 nm
Insulator capacitance before: 4.316 uF/cm2
Insulator capacitance after: 3.837 uF/cm2
Capacitance loss, film unchanged: 11.1 %
Allowed film if k=18: 1.385 nm
Allowed film if k=22: 1.692 nm
Allowed film if interlayer k=5: 2.103 nm
Insulator voltage: 0.7 V
Interlayer field: 8.75 MV/cm
Film field: 1.71 MV/cm
Rough interlayer breakdown: 15 MV/cm
Rough film breakdown: 5 MV/cm
Temperature: 300 K
Depletion density, rough: 5.0 1e12/cm2
Inversion density: 13.9 1e12/cm2
Lowest subband above surface edge: 0.318 eV
Fermi level above surface edge: 0.394 eV
Mean electron depth: 1.10 nm
Added silicon thickness: 1.05 nm
Its mesh shift: 0.00027 nm
Its box shift: -0.00000 nm
Added oxide equivalent: 0.35 nm
Total capacitance thickness: 1.15 nm
SiO2 tunnel mass, rough: 0.50 m_e
SiO2 barrier, rough: 3.1 eV
Film tunnel mass, rough: 0.17 m_e
Film barrier, rough: 1.5 eV
Tunnel exponent, 0.8 nm SiO2: 9.03
Tunnel exponent, stack: 10.88
Tunnel exponent, redesigned stack: 10.16
SiO2/stack transmission, exponent: 6.3
SiO2/stack transmission, matrix: 6.5
Redesigned/original, exponent: 2.04
Redesigned/original, matrix: 2.04
done: every assertion held
```
